# Anomalous Hall resistance of a ferromagnetic film shunted by a metal

## Question

A Hall bar of width $w$ is made from a ferromagnetic film (layer 1, thickness $t_1$) lying on a nonmagnetic metal film (layer 2, thickness $t_2$). The bar runs along $x$, its width along $y$, and the film normal along $z$. The ferromagnet is magnetized along $z$. In it the electric field and the current density obey

$$E_x=\rho_1 j_x+\rho_H j_y,\qquad E_y=-\rho_H j_x+\rho_1 j_y ,$$

where $\rho_1$ is the resistivity and $\rho_H$ the anomalous Hall resistivity. The Hall angle is $\theta=\rho_H/\rho_1$; strictly this is the tangent of an angle, and the two agree when it is small. Layer 2 has resistivity $\rho_2$ and no Hall effect of its own.

A current $I$ is driven along $x$ through leads that touch both layers. No net current leaves through the sides. The Hall voltage is the potential at $y=+w/2$ minus that at $y=-w/2$, so $V_H=-\int E_y\,dy$, and the Hall resistance is $R=V_H/I$ with $I$ the total current. The bar is long, and $w$ is much greater than $t_1+t_2$. Unless stated otherwise, the layers are in good electrical contact over their whole interface, and $\rho_1$ and $\rho_H$ are the same with and without layer 2.

## Part (a): the film alone

**Find the current density in the ferromagnet in terms of the field, and the Hall resistance $R_0$ of the ferromagnetic film without layer 2.**

**Answer.** Multiply the first given equation by $\rho_1$ and the second by $\rho_H$, and subtract. The terms in $j_y$ cancel:

$$\rho_1E_x-\rho_HE_y=(\rho_1^2+\rho_H^2)\,j_x .$$

Multiplying the first by $\rho_H$ and the second by $\rho_1$, and adding, removes $j_x$:

$$\rho_HE_x+\rho_1E_y=(\rho_1^2+\rho_H^2)\,j_y .$$

With $\rho_H=\theta\rho_1$ these become

$$j_x=\sigma_1(E_x-\theta E_y),\qquad j_y=\sigma_1(E_y+\theta E_x),\qquad \sigma_1=\frac{1}{\rho_1(1+\theta^2)} .$$

The term $\sigma_1\theta E_x$ is a sideways current driven by the longitudinal field. In the film alone this current has no return path. Charge collects at the sides until $j_y=0$, which requires $E_y=-\theta E_x$. Then

$$V_H=\theta E_xw,\qquad I=w t_1\sigma_1(E_x+\theta^2E_x)=\frac{w t_1E_x}{\rho_1}.$$

The factor $1+\theta^2$ has cancelled against the one in $\sigma_1$. Dividing,

$$R_0=\frac{\theta\rho_1}{t_1}=\frac{\rho_H}{t_1}.$$

## Part (b): the transverse field in the stack

**Layer 2 is now present. Find $E_y$ far from the sides of the bar, and describe the transverse currents.**

**Answer.** First, the two layers have the same field. Far from the sides and ends of a long bar, the field and the current density depend on neither $x$ nor $y$. Charge conservation then reduces to $\partial j_z/\partial z=0$. No current leaves through the top or bottom surface, so $j_z=0$ everywhere in this region, and hence $E_z=0$. Since the static field has no curl, $\partial E_x/\partial z=\partial E_z/\partial x=0$ and $\partial E_y/\partial z=\partial E_z/\partial y=0$. With no current crossing the interface there is no voltage step across it either, so $E_x$ and $E_y$ are common to both layers.

Define the sheet conductances and the conductance fraction

$$g_1=\sigma_1t_1,\qquad g_2=\frac{t_2}{\rho_2},\qquad f=\frac{g_1}{g_1+g_2}.$$

The transverse current need not vanish in each layer separately, because current can pass from one to the other near the sides. What must vanish is the sum over the thickness:

$$g_1(E_y+\theta E_x)+g_2E_y=0 .$$

Collecting the terms in $E_y$ gives

$$E_y=-\frac{g_1}{g_1+g_2}\,\theta E_x=-f\theta E_x .$$

The transverse current per unit length of bar is, in layer 1,

$$g_1(E_y+\theta E_x)=g_1(1-f)\theta E_x=\frac{g_1g_2}{g_1+g_2}\,\theta E_x ,$$

and in layer 2 it is $g_2E_y=-g_2f\theta E_x$, which is equal and opposite. A current therefore circulates in the cross-section: one way through the ferromagnet, back through the other metal. The ferromagnet acts as a source of voltage $\theta E_xw$ whose internal resistance is proportional to $1/g_1$, loaded by a resistance proportional to $1/g_2$. The voltage left at its terminals is the fraction $f$ of the source voltage.

## Part (c): the Hall resistance of the stack

**Find $R/R_0$, and the fraction $s$ of the total current that flows in the ferromagnet. What is $R/R_0$ for small Hall angle when the ferromagnet carries 40 percent of the current?**

**Answer.** Put $E_y=-f\theta E_x$ into the longitudinal currents. The ferromagnet carries

$$I_1=w g_1(E_x-\theta E_y)=w g_1E_x(1+\theta^2f),$$

and layer 2 carries $I_2=wg_2E_x$. Their sum is

$$I=wE_x\left[g_1+g_2+g_1\theta^2f\right]=w(g_1+g_2)E_x(1+\theta^2f^2),$$

where $g_1=f(g_1+g_2)$ was used in the last term. The Hall voltage is $V_H=-E_yw=f\theta E_xw$, so

$$R=\frac{f\theta}{(g_1+g_2)(1+\theta^2f^2)}=\frac{f^2\theta}{g_1(1+\theta^2f^2)} .$$

In the same notation, $\rho_1/t_1=1/[g_1(1+\theta^2)]$, so the result of part (a) reads $R_0=\theta/[g_1(1+\theta^2)]$. The two required quantities are

$$\frac{R}{R_0}=f^2\,\frac{1+\theta^2}{1+\theta^2f^2},\qquad s=\frac{I_1}{I}=f\,\frac{1+\theta^2f}{1+\theta^2f^2}.$$

When $\theta^2\ll1$, the second gives $s=f$ and the first gives

$$\frac{R}{R_0}=s^2 .$$

For $s=0.40$ this is $0.40^2=0.16$: the anomalous Hall resistance falls to 16 percent of its unshunted value.

## Part (d): why the square

**Explain the two factors of $s$. By how much does the Hall voltage fall if the longitudinal field, and not the current, is held fixed when layer 2 is added?**

**Answer.** Take small $\theta$ and fixed total current. Adding layer 2 lowers the longitudinal field to the fraction $f$ of its former value, because the same current now flows through a larger conductance. The Hall source field $\theta E_x$ falls in proportion. This is the first factor, and it expresses the loss of current from the ferromagnet. The second factor is the loading found in part (b): layer 2 also connects the two sides of the bar and partly shorts the Hall voltage.

At fixed $E_x$ the first loss is absent. The Hall voltage goes from $\theta E_xw$ to $f\theta E_xw$, so it falls to 40 percent. The total current meanwhile rises by a factor $1/f=2.5$, and the ratio $V_H/I$ falls to $0.40/2.5=0.16$ as before. The Hall resistance is thus the same in both modes of operation; the Hall voltage is not.

The limits behave as they should. If $g_2\to0$, then $f\to1$ and $R\to R_0$. If $g_2\gg g_1$, then $f\approx g_1/g_2$, and the Hall resistance falls as $1/g_2^2$.

## Part (e): when the Hall angle is not small

**Find the leading correction to $R/R_0=s^2$, where $s$ is the true current share.**

**Answer.** Divide the first result of part (c) by the square of the second:

$$\frac{R/R_0}{s^2}=\frac{(1+\theta^2)(1+\theta^2f^2)}{(1+\theta^2f)^2}.$$

To first order in $\theta^2$ the numerator is $1+\theta^2(1+f^2)$ and the denominator is $1+2\theta^2f$. Hence

$$\frac{R}{R_0}\approx s^2\left[1+\theta^2(1+f^2-2f)\right]=s^2\left[1+\theta^2(1-f)^2\right].$$

For $f=0.40$ and $\theta=0.1$ the correction is $0.01\times0.36=0.36$ percent of $s^2$. For $\theta=0.02$ it is about 0.014 percent and can be dropped.

At $\theta=0.5$ and $f=0.40$ the full expressions are needed. The share becomes $0.40\times1.10/1.04=0.4231$, with square 0.1790, while $R/R_0=0.16\times1.25/1.04=0.1923$. The square law is then about 7 percent too low.

These results were tested against a numerical solution of current conservation in the cross-section, in which the transverse field was not assumed equal in the two layers. Bars 600 nm and 1200 nm wide were solved, and the edge correction, proportional to $1/w$, was removed by extrapolation. At $\theta=0.1$ the excess over $s^2$ was 0.357 percent; at $\theta=0.5$ the share and the Hall ratio were 0.4231 and 0.1923. At $\theta=0.02$, shares of 0.2000 and 0.7001 gave Hall ratios of 0.0400 and 0.4901, so the square law is not peculiar to a share of 40 percent.

## Part (f): poor contact between the layers

**Suppose the interface has a resistance-area product $r$, and the Hall probes touch the ferromagnet only. The leads still give both layers the same $E_x$. Find $R/R_0$ to leading order in $\theta$, and its value for $f=0.40$ when the contact is very poor.**

**Answer.** Let $V_1(y)$ and $V_2(y)$ be the transverse parts of the potential in the two layers, each taken as uniform through its layer's thickness. The transverse currents per unit length of bar are

$$i_1=g_1(\theta E_x-V_1'),\qquad i_2=-g_2V_2' .$$

No net transverse current flows, so $i_2=-i_1$ and $V_2'=i_1/g_2$. Current lost by layer 1 crosses the interface:

$$i_1'=-\frac{V_1-V_2}{r}.$$

Differentiate this, and insert $V_1'=\theta E_x-i_1/g_1$ and $V_2'=i_1/g_2$:

$$i_1''=-\frac1r\left[\theta E_x-i_1\left(\frac1{g_1}+\frac1{g_2}\right)\right]=\frac{i_1-i_\infty}{\lambda^2},$$

with

$$\lambda^2=r\,\frac{g_1g_2}{g_1+g_2},\qquad i_\infty=\frac{g_1g_2}{g_1+g_2}\,\theta E_x .$$

Here $i_\infty$ is the circulating current of part (b), and $\lambda$ is the distance over which current transfers between the layers. No current leaves at the sides, so $i_1(\pm w/2)=0$. The solution is

$$i_1=i_\infty\left[1-\frac{\cosh(y/\lambda)}{\cosh(w/2\lambda)}\right].$$

The Hall voltage is the integral of $V_1'$ across the ferromagnet:

$$V_H=\theta E_xw-\frac1{g_1}\int_{-w/2}^{w/2}i_1\,dy
=\theta E_xw-\frac{i_\infty}{g_1}\left[w-2\lambda\tanh\frac{w}{2\lambda}\right].$$

Since $i_\infty/g_1=(1-f)\theta E_x$,

$$V_H=\theta E_xw\left[f+(1-f)\frac{2\lambda}{w}\tanh\frac{w}{2\lambda}\right].$$

To leading order $I=w(g_1+g_2)E_x$ and $R_0=\theta/g_1$, so

$$\frac{R}{R_0}=f\left[f+(1-f)\frac{2\lambda}{w}\tanh\frac{w}{2\lambda}\right].$$

For $\lambda\ll w$ the second term in the bracket vanishes and the ratio is $f^2$. For $\lambda\gg w$, $\tanh u\approx u$ with $u=w/2\lambda$, the bracket tends to 1, and the ratio is $f$. With $f=0.40$ it is 40 percent, not 16. The ferromagnet still loses current to layer 2, but its Hall voltage is no longer shorted.

The numerical cross-section confirms this change for $w=600$ nm and $f=0.40$. With $\lambda=200$ nm the formula gives $0.40\,[0.40+0.60\times0.667\times\tanh1.5]=0.305$, and the numerical ratio is 0.3048. With $\lambda=12000$ nm the numerical ratio is 0.4000.

## Part (g): a CoFeB/Ta Hall bar

**A bar 5 µm wide consists of 3 nm of CoFeB (150 µΩ cm, Hall resistivity 3 µΩ cm) on 6 nm of Ta (200 µΩ cm). It carries 0.1 mA. Find the current share, and the Hall resistance and voltage with and without Ta.**

**Answer.** Since 1 µΩ cm equals 10 Ω nm, the sheet resistances are

$$\frac{1500\ \Omega\,\mathrm{nm}}{3\ \mathrm{nm}}=500\ \Omega,\qquad \frac{2000\ \Omega\,\mathrm{nm}}{6\ \mathrm{nm}}=333.3\ \Omega .$$

The Hall angle is $3/150=0.02$, so terms in $\theta^2$ may be dropped. Then $g_1=0.0020$ S, $g_2=0.0030$ S, and

$$s=\frac{0.0020}{0.0050}=0.40 .$$

The sheet resistance of the stack is $1/0.0050=200$ Ω. For CoFeB alone,

$$R_0=\frac{30\ \Omega\,\mathrm{nm}}{3\ \mathrm{nm}}=10\ \Omega,\qquad V_H=10\ \Omega\times0.1\ \mathrm{mA}=1.0\ \mathrm{mV}.$$

With Ta, $R=0.16\times10\ \Omega=1.6$ Ω and $V_H=0.16$ mV. The numerical cross-section gives 1.5998 Ω.

## Part (h): what the model leaves out

**Assess the main neglected effects for this bar. Which inputs are rough, and how reliable is the figure of 16 percent?**

**Answer.** The resistivities and the Hall resistivity are rough, typical values for room-temperature CoFeB/Ta bars used in spin-orbit-torque work. The CoFeB is thick for a layer meant to stay magnetized along its normal, for which about 1 nm is typical. At 3 nm a field is needed to hold it there, taken here as roughly 1.5 T. A thinner CoFeB layer with the same resistivities would carry a smaller share.

*Changed resistivity.* A real film may not have the same resistivity on Ta as it has alone. Suppose it is 10 percent more resistive in the stack, at the same Hall angle. The Hall resistance becomes 1.566 Ω, or 0.157 of the original 10 Ω. The change is small because $R\approx\theta g_1/(g_1+g_2)^2$ gives

$$\frac{d\ln R}{d\ln g_1}=1-\frac{2g_1}{g_1+g_2}=1-2f=0.2 .$$

The inferred share is affected more. The true share is now $(0.40/1.1)/(0.40/1.1+0.60)=0.377$, but comparison with the original film would suggest $\sqrt{0.157}=0.396$. The proper reference is a film with the altered properties, for which $R_0=11$ Ω; then $1.566/11=0.142=0.377^2$, and the square law holds.

The smallness of this change depends on holding the Hall angle fixed, that is, on $\rho_H$ rising in proportion to $\rho_1$. At given conductances $R$ is proportional to $\theta$. If $\rho_H$ stays at 3 µΩ cm, $\theta$ falls by the factor 1.1 and $R=1.566/1.1=1.42$ Ω, 11 percent below 1.6 Ω. If $\rho_H\propto\rho_1^2$, $\theta$ rises by the factor 1.1 and $R=1.72$ Ω, 8 percent above.

*Dead layer.* If part of the CoFeB next to the Ta loses its magnetism but keeps its resistivity, the total conductance is unchanged and only the Hall source $\theta g_1$ shrinks, in proportion to the magnetic thickness. An assumed dead layer of 0.3 nm out of 3 nm, absent in the reference film, lowers $R$ by 10 percent, to 1.44 Ω or 0.144 of the original 10 Ω.

*Spin Hall effect in Ta.* A charge current in Ta produces a spin current. If some of its spins are turned at the interface, a second conversion can return a transverse charge current. An order-of-magnitude estimate takes two factors of a spin Hall angle 0.1, the fraction $1.5/6$ of the Ta thickness lying within a spin diffusion length of the interface, and a turned part of 0.1. Relative to the anomalous Hall current this is

$$0.1^2\times\frac{1.5}{6}\times0.1\times\frac{g_2}{\theta g_1}=0.00025\times\frac{1.5}{0.02}\approx2\ \text{percent}.$$

The turned part is an assumed value and the result is proportional to it, so this is an estimate, not a bound. Its sign is not determined here.

*Ordinary Hall effect in Ta.* If Ta has a small Hall angle $\theta_2$, the transverse balance of part (b) gains a term $g_2\theta_2E_x$, which adds $\theta_2g_2/(g_1+g_2)^2$ to $R$. For a Hall coefficient of rough magnitude $10^{-10}$ m³/C in 1.5 T, $\theta_2=1.5\times10^{-10}/(2\times10^{-6})=7.5\times10^{-5}$. The added resistance is 0.009 Ω in magnitude, about 0.6 percent of the stack's signal. It is proportional to the field, so once the magnetization is saturated it can be separated by extrapolating to zero field. The CoFeB has an ordinary Hall effect of its own; for a coefficient of the same magnitude it contributes 0.008 Ω, is shunted in the same way as the anomalous part, and is removed by the same extrapolation.

*Edges and interface.* For $r=1$ fΩ m², a rough value for a metallic contact, $\lambda=1.1$ nm. This is less than the film thicknesses, so the potential cannot be taken as uniform through each layer, as part (f) assumed. For a probe that reads the mean potential of the ferromagnet at the side face, the full cross-section gives an increase in $R$ of about 0.16 percent at 5 µm. The sign depends on the probe. Because the net transverse current vanishes at every $y$, the conductance-weighted mean of the two layers' potentials has no edge correction, so a probe on the Ta alone reads lower, by about $0.16\times g_1/g_2\approx0.11$ percent. Halving the mesh spacing changed $R$ by 0.016 percent in a bar 1.2 µm wide.

*Heating.* The power per area is $(I/w)^2\times200\ \Omega=8\times10^4$ W/m². Through 100 nm of oxide with thermal conductivity 1.4 W/(m K), this gives a temperature difference of 5.7 mK across the oxide if lateral spreading is ignored, which is negligible.

If the listed resistivities are taken as exact and the layers are in good contact, the largest of the effects estimated here are changes of the CoFeB itself in the stack. A 10 percent rise in its resistivity moves the figure of 16 percent by only 0.3 percentage points at fixed Hall angle, but by $-1.8$ points at fixed $\rho_H$ and by $+1.2$ points if $\rho_H\propto\rho_1^2$; a dead layer of 0.3 nm moves it by $-1.6$ points. The spin Hall contribution, about 2 percent of the Hall signal with the inputs chosen, adds some 0.3 points, and the remaining effects are smaller.

The roughness of the resistivities themselves matters about as much. Since $R/R_0=f^2$ with $f=1/(1+g_2/g_1)$, a small relative error in $g_2/g_1$ changes $f^2$ by $-2(1-f)=-1.2$ times as much. An error of 10 percent in the Ta resistivity alone therefore shifts the 16 percent by about 2 percentage points. For a real bar the share is better found from measured sheet resistances. If the Ta film has the same sheet resistance $R_{\mathrm{Ta}}$ alone as in the stack, and the stack has sheet resistance $R_{\mathrm{st}}$, then the Ta carries the fraction $R_{\mathrm{st}}/R_{\mathrm{Ta}}$ of the current, because it has the same $E_x$ as the whole stack. Hence $s=1-R_{\mathrm{st}}/R_{\mathrm{Ta}}$, which here is $1-200/333.3=0.40$. This does not require the CoFeB to have the same resistivity in the stack as alone. If the Ta also changes, the share found this way is only an estimate. The model further assumes that each layer obeys a local Ohm's law, which requires electron mean free paths well below the film thicknesses. This is reasonable for metals as resistive as these, but can fail in cleaner or thinner films. The computed values are listed in the numerical output.

## Computed results

```
CoFeB thickness: 3.0 nm; Ta thickness: 6.0 nm
CoFeB resistivity: 150 uohm cm
Ta resistivity: 200 uohm cm
CoFeB Hall resistivity: 3.0 uohm cm
Hall angle theta: 0.020 (ratio)
bar width: 5.0 um; current: 0.10 mA
sheet resistance CoFeB alone: 500.0 ohm
sheet resistance Ta alone: 333.3 ohm
sheet resistance of stack: 200.0 ohm
conductance fraction f: 0.3999
current share s, cross-section solution: 0.3999
Hall resistance, film alone, formula: 10.000 ohm
Hall resistance, film alone, numerical: 10.000 ohm
Hall resistance, stack, formula: 1.5998 ohm
Hall resistance, stack, numerical: 1.5998 ohm
ratio stack/alone, numerical: 0.1600
Hall voltage, film alone: 1.000 mV
Hall voltage, stack: 0.160 mV
Hall voltage ratio at fixed Ex: 0.3999
other share s = 0.2000: Hall ratio 0.0400
other share s = 0.7001: Hall ratio 0.4901
theta = 0.1: excess over s^2 0.357 %
theta = 0.5: share 0.4231, s^2 0.1790, Hall ratio 0.1923
w = 600 nm, transfer length 200 nm: ratio 0.3048
w = 600 nm, transfer length 12000 nm: ratio 0.4000
Neglected effects (rough inputs):
interface resistance-area: 1.0 fohm m^2
transfer length from interface alone: 1.10 nm
edges plus interface, at 5 um: 0.164 %
mesh-halving shift of R at 1.2 um: -0.0155 %
Ta Hall coefficient: 1.0e-10 m^3/C; field: 1.5 T
ordinary Hall resistance from Ta: 0.0090 ohm
ordinary Hall part of stack signal: 0.56 %
CoFeB 10 % more resistive in stack: R = 1.5662 ohm
  ratio to original film alone: 0.1566
spin Hall angle: 0.10; spin diffusion length: 1.5 nm
part of spin turned at interface: 0.10
spin-Hall part, order of magnitude: 1.9 %
oxide: 100 nm, 1.4 W/(m K)
Joule heating, no lateral spreading: 5.7 mK
```
